# Eutectic temperature of two solid precursors by bisection of the solubility sum: test program

```python
# Result under test: two precursors A and B, immiscible as solids and ideal
# as liquids, have their eutectic at the unique T where x_A(T) + x_B(T) = 1,
# x_i = exp(-(H_i/R)(1/T - 1/T_i)), and bisection finds it with a known bound.
# T_i: melting point (K); H_i: fusion enthalpy (J/mol); x: mole fraction of A.
# W: regular-solution interaction (J/mol); dcp: liquid minus solid heat
# capacity (J/mol/K). Gibbs energies are relative to the two pure solids.
import math
import numpy as np
from scipy.constants import R
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar


def solubility(T, substance):
    melting, heat = substance
    return math.exp(-heat / R * (1 / T - 1 / melting))


def half_temperature(substance):
    melting, heat = substance
    return 1 / (1 / melting + R * math.log(2) / heat)


def bisect_eutectic(pair, tol=1e-6):
    halves = [half_temperature(s) for s in pair]
    low = min(halves)
    high = min(max(halves), pair[0][0], pair[1][0])
    width = max(0.0, high - low)
    count = 0 if width <= 2 * tol else math.ceil(math.log2(width / (2 * tol)))
    history = []
    for _ in range(count):
        middle = (low + high) / 2
        total = sum(solubility(middle, s) for s in pair)
        history.append((middle, total))
        if total < 1:
            low = middle
        else:
            high = middle
    return (low + high) / 2, width, history


def fusion_gibbs(T, substance, dcp=0.0):
    melting, heat = substance
    return (heat * (1 - T / melting)
            + dcp * (T - melting - T * math.log(T / melting)))


def mixing_gibbs(x, T):
    return R * T * (x * np.log(x) + (1 - x) * np.log(1 - x))


def liquid_gibbs(x, T, pair, dcp=0.0, W=0.0):
    return (x * fusion_gibbs(T, pair[0], dcp)
            + (1 - x) * fusion_gibbs(T, pair[1], dcp)
            + mixing_gibbs(x, T) + W * x * (1 - x))


def lowest_liquid(T, pair, dcp=0.0, W=0.0):
    found = minimize_scalar(lambda x: liquid_gibbs(x, T, pair, dcp, W),
                            bounds=(1e-9, 1 - 1e-9), method="bounded",
                            options={"xatol": 1e-10})
    return found.fun, found.x


def gibbs_eutectic(pair, dcp=0.0, W=0.0):
    low = min(half_temperature(s) for s in pair) - 30
    high = min(s[0] for s in pair)
    T = brentq(lambda t: lowest_liquid(t, pair, dcp, W)[0], low, high,
               xtol=1e-10)
    return T, lowest_liquid(T, pair, dcp, W)[1]


def stable_liquid_range(T, pair, points=4001):
    grid = np.linspace(0, 1, points)
    energy = np.zeros(points)
    energy[1:-1] = liquid_gibbs(grid[1:-1], T, pair)
    hull = []
    for p in zip(grid, energy):
        while len(hull) > 1:
            a, b = hull[-2], hull[-1]
            cross = (b[0]-a[0])*(p[1]-a[1]) - (b[1]-a[1])*(p[0]-a[0])
            if cross > 0:
                break
            hull.pop()
        hull.append(p)
    inside = [p[0] for p in hull if 0 < p[0] < 1]
    return (min(inside), max(inside)) if inside else None


A, B = (333.0, 18000.0), (313.0, 14000.0)
pair = (A, B)
T_store = 293.0
tolerance = 1e-6
T_E, width, history = bisect_eutectic(pair, tolerance)
x_E = solubility(T_E, A)

# Solubility and heat-capacity correction against thermodynamic quadrature.
dcp = 60.0
for substance in pair:
    melting, heat = substance
    for extra in (0.0, dcp):
        integral = quad(lambda t: (heat + extra * (t - melting)) / (R * t*t),
                        melting, 280.0)[0]
        assert abs(integral + fusion_gibbs(280.0, substance, extra)
                   / (R * 280.0)) < 1e-10
        if extra == 0:
            assert abs(math.exp(integral) - solubility(280.0, substance)) < 1e-10

# Bisection against direct Gibbs minimization, including a capped bracket.
wide_pair = ((500.0, 30000.0), (300.0, 10000.0))
assert max(half_temperature(s) for s in wide_pair) > 300.0
for trial in (pair, wide_pair, ((400.0, 25000.0), (400.0, 25000.0))):
    root, trial_width, record = bisect_eutectic(trial, tolerance)
    reference, composition = gibbs_eutectic(trial)
    assert abs(root - reference) < tolerance + 1e-7
    assert abs(solubility(root, trial[0]) - composition) < 1e-5
    for k, (middle, _) in enumerate(record):
        assert abs(middle - reference) <= trial_width / 2**(k + 1) + 1e-7
    for T in (reference - 5, reference + 5):
        total = sum(solubility(T, s) for s in trial)
        assert abs(lowest_liquid(T, trial)[0] + R*T*math.log(total)) < 1e-6

# Closed-form case: equal melting points and enthalpies in ratio two.
golden_pair = ((400.0, 12000.0), (400.0, 24000.0))
golden_T = bisect_eutectic(golden_pair)[0]
golden_x = (math.sqrt(5) - 1) / 2
assert abs(golden_T - 1/(1/400 - R*math.log(golden_x)/12000)) < 2e-6

# Stable liquid window from a lower convex hull of Gibbs energies.
x_high = solubility(T_store, A)
x_low = 1 - solubility(T_store, B)
hull_low, hull_high = stable_liquid_range(T_store, pair)
assert abs(hull_low - x_low) < 5e-4 and abs(hull_high - x_high) < 5e-4
assert stable_liquid_range(T_E - 0.5, pair) is None
assert stable_liquid_range(T_E + 0.5, pair) is not None

# Equimolar charge at storage temperature: lever rule against minimization.
z = 0.5
liquid_fraction = (1 - z) / (1 - x_high)
best = minimize_scalar(
    lambda x: (1 - z) / (1 - x) * liquid_gibbs(x, T_store, pair),
    bounds=(0.01, z), method="bounded", options={"xatol": 1e-10})
assert abs((1 - z) / (1 - best.x) - liquid_fraction) < 1e-5
T_first_solid = half_temperature(A)
assert abs(stable_liquid_range(T_first_solid, pair)[1] - z) < 5e-4

# Slope of the solubility sum and heat of eutectic melting.
H_E = x_E * A[1] + (1 - x_E) * B[1]
slope = H_E / (R * T_E**2)
step = 0.01
numeric_slope = sum(solubility(T_E + step, s) - solubility(T_E - step, s)
                    for s in pair) / (2 * step)
assert abs(numeric_slope / slope - 1) < 1e-5

# Neglected liquid interaction, heat capacity and errors in fusion data.
W = 1000.0
T_plus, x_plus = gibbs_eutectic(pair, W=W)
T_minus, _ = gibbs_eutectic(pair, W=-W)
for fraction, substance in ((x_plus, A), (1 - x_plus, B)):
    balance = (R*T_plus*math.log(fraction) + W*(1-fraction)**2
               + fusion_gibbs(T_plus, substance))
    assert abs(balance) < 0.05
estimate = W * x_E * (1 - x_E) * T_E / H_E
assert abs(estimate / (T_plus - T_E) - 1) < 0.1
T_dcp, _ = gibbs_eutectic(pair, dcp=dcp)
assert T_dcp < T_E
scaled = tuple((melting, 1.1 * heat) for melting, heat in pair)
T_scaled = bisect_eutectic(scaled)[0]
T_combined, _ = gibbs_eutectic(scaled, W=W)
W_critical = brentq(lambda w: lowest_liquid(T_store, pair, W=w)[0], 0, 3000)
assert abs(gibbs_eutectic(pair, W=W_critical)[0] - T_store) < 1e-5

# Slight solid solubility, with hosts that obey Raoult's law: reduced host
# activity against a full three-phase equilibrium, with chemical potentials
# from numerical derivatives.
s = 0.03
T_solid = brentq(lambda t: (1-s)*sum(solubility(t, q) for q in pair) - 1,
                 T_E - 5, T_E + 10)
penalty = R * T_solid * math.log((1 - s) / s)


def potentials(function, x):
    h = 1e-5
    derivative = (function(x + h) - function(x - h)) / (2 * h)
    value = function(x)
    return np.array([value + (1-x)*derivative, value - x*derivative])


def three_phase(unknowns):
    T, x, solute_in_A, solute_in_B = unknowns
    liquid = potentials(lambda q: liquid_gibbs(q, T, pair), x)
    solid_A = potentials(lambda q: mixing_gibbs(q, T) + penalty*(1-q),
                         1 - solute_in_A)
    solid_B = potentials(lambda q: mixing_gibbs(q, T) + penalty*q,
                         solute_in_B)
    return np.concatenate((liquid-solid_A, liquid-solid_B)) / (R * 300)


solution = fsolve(three_phase, [T_E, x_E, 0.04, 0.04], epsfcn=1e-10)
assert np.max(np.abs(three_phase(solution))) < 1e-6
assert abs(solution[0] - T_solid) < 1e-3
assert np.max(np.abs(solution[2:] - s)) < 1e-5

# Composition drift on evaporation: B is more volatile by this factor.
volatility = 2.0
ratio_start = x_E / (1 - x_E)
ratio_end = x_high / (1 - x_high)
left_A = (ratio_start / ratio_end)**(1 / (volatility - 1))
used = 1 - (x_E * left_A + (1 - x_E) * left_A**volatility)
drift = solve_ivp(lambda m, n: [-n[0]/(n[0]+volatility*n[1]),
                              -volatility*n[1]/(n[0]+volatility*n[1])],
                  (0, used), [x_E, 1-x_E], rtol=1e-10, atol=1e-12)
final = drift.y[:, -1]
assert drift.success and abs(final[0] / final.sum() - x_high) < 1e-7

print(f"Gas constant: {R:.6f} J/mol/K")
for name, substance in zip("AB", pair):
    print(f"{name} melting point: {substance[0]:.0f} K")
    print(f"{name} fusion enthalpy: {substance[1]/1000:.0f} kJ/mol")
    print(f"{name} half-solubility temperature: "
          f"{half_temperature(substance):.3f} K")
print(f"Starting bracket width: {width:.3f} K")
print(f"Requested temperature error: {tolerance:.0e} K")
print(f"Number of halvings: {len(history)}")
for k in (0, 1, 2, 3, len(history)-1):
    print(f"Halving {k+1}: T = {history[k][0]:.6f} K, sum = {history[k][1]:.8f}")
print(f"Eutectic temperature, bisection: {T_E:.6f} K")
print(f"Eutectic temperature, Gibbs minimum: {gibbs_eutectic(pair)[0]:.6f} K")
print(f"Eutectic temperature: {T_E-273.15:.2f} deg C")
print(f"Eutectic mole fraction A: {x_E:.5f}")
print(f"Eutectic mole fraction B: {solubility(T_E, B):.5f}")
print(f"Eutectic heat of melting: {H_E/1000:.3f} kJ/mol")
print(f"Slope of solubility sum at eutectic: {slope:.5f} 1/K")
print(f"Storage temperature: {T_store:.0f} K")
print(f"Storage margin above eutectic: {T_store-T_E:.2f} K")
print(f"Liquid window at storage, lowest x: {x_low:.4f}")
print(f"Liquid window at storage, highest x: {x_high:.4f}")
print(f"Equimolar charge, first solid on cooling: {T_first_solid:.2f} K")
print(f"Equimolar charge, liquid mole fraction at storage: {liquid_fraction:.4f}")
print(f"Assumed interaction size W: {W/1000:.1f} kJ/mol")
print(f"Eutectic shift for +W: {T_plus-T_E:+.2f} K")
print(f"Eutectic shift for -W: {T_minus-T_E:+.2f} K")
print(f"First-order shift for +W: {estimate:+.2f} K")
print(f"W that removes storage margin: {W_critical/1000:.3f} kJ/mol")
print(f"Assumed heat-capacity difference: {dcp:.0f} J/mol/K")
print(f"Eutectic shift from heat capacity: {T_dcp-T_E:+.2f} K")
print(f"Assumed solid solubility: {100*s:.0f} percent")
print(f"Eutectic shift from solid solubility, Raoult's-law hosts: {T_solid-T_E:+.2f} K")
print(f"Eutectic shift, fusion enthalpies +10 percent: {T_scaled-T_E:+.2f} K")
print(f"Eutectic with +W and enthalpies +10 percent: {T_combined:.2f} K")
print(f"Assumed volatility of B relative to A: {volatility:.1f}")
print(f"Charge used before storage window is left: {100*used:.1f} percent")
print(f"Capped-bracket test pair eutectic: {bisect_eutectic(wide_pair)[0]:.3f} K")
print(f"Golden-ratio test pair eutectic: {golden_T:.3f} K")
print("no test failed")
```

It prints:

```
Gas constant: 8.314463 J/mol/K
A melting point: 333 K
A fusion enthalpy: 18 kJ/mol
A half-solubility temperature: 300.917 K
B melting point: 313 K
B fusion enthalpy: 14 kJ/mol
B half-solubility temperature: 277.274 K
Starting bracket width: 23.643 K
Requested temperature error: 1e-06 K
Number of halvings: 24
Halving 1: T = 289.095370 K, sum = 1.01350497
Halving 2: T = 283.184659 K, sum = 0.88622629
Halving 3: T = 286.140015 K, sum = 0.94835530
Halving 4: T = 287.617692 K, sum = 0.98054805
Halving 24: T = 288.494014 K, sum = 1.00000002
Eutectic temperature, bisection: 288.494013 K
Eutectic temperature, Gibbs minimum: 288.494013 K
Eutectic temperature: 15.34 deg C
Eutectic mole fraction A: 0.36680
Eutectic mole fraction B: 0.63320
Eutectic heat of melting: 15.467 kJ/mol
Slope of solubility sum at eutectic: 0.02235 1/K
Storage temperature: 293 K
Storage margin above eutectic: 4.51 K
Liquid window at storage, lowest x: 0.3073
Liquid window at storage, highest x: 0.4117
Equimolar charge, first solid on cooling: 300.92 K
Equimolar charge, liquid mole fraction at storage: 0.8499
Assumed interaction size W: 1.0 kJ/mol
Eutectic shift for +W: +4.29 K
Eutectic shift for -W: -4.36 K
First-order shift for +W: +4.33 K
W that removes storage margin: 1.052 kJ/mol
Assumed heat-capacity difference: 60 J/mol/K
Eutectic shift from heat capacity: -2.26 K
Assumed solid solubility: 3 percent
Eutectic shift from solid solubility, Raoult's-law hosts: +1.37 K
Eutectic shift, fusion enthalpies +10 percent: +2.69 K
Eutectic with +W and enthalpies +10 percent: 295.08 K
Assumed volatility of B relative to A: 2.0
Charge used before storage window is left: 26.2 percent
Capped-bracket test pair eutectic: 299.404 K
Golden-ratio test pair eutectic: 352.931 K
no test failed
```
